\section*{Thickness of a Molten Silicon Layer from Its Transient Conductance}

\section{Problem}

A silicon film, initially $H=500$ nm thick, lies on an insulating substrate. It is patterned into a stripe of length $L=500$ $\mu$m and width $W=50$ $\mu$m, with electrodes covering both end faces. A laser pulse melts the upper part, and the melt then solidifies from below. Liquid silicon conducts far better than the solid, so the conductance of the stripe follows the melt thickness.

At one instant during solidification the \emph{melt branch} has resistance $R_m=80$ $\Omega$. This means the resistance the liquid would show between the electrodes if the solid beneath it were an insulator. The liquid resistivity is $\rho=8\times10^{-7}$ $\Omega\,$m.

\begin{enumerate}
\item[(a)] How thick is the liquid layer?
\item[(b)] How fast does $R_m$ rise if the liquid thickness shrinks at $v=3$ m/s?
\item[(c)] What resistance do the electrodes see at that instant?
\end{enumerate}

The melt is flat and uniform, at the melting temperature $T_m=1685$ K. For the solid, take these rough values: conductivity at $T_m$ equal to $r=0.05$ of the liquid's, activation energy of conduction $E_a=0.6$ eV, and thermal conductivity $\kappa=25$ W/(m\,K). The latent heat is roughly $\Lambda=1.8\times10^6$ J/kg, and the liquid and solid mass densities are roughly $D_\ell=2570$ and $D_s=2300$ kg/m$^3$. Contacts are ideal and no material is lost.

\section{A tempting solution}

Hot solid silicon conducts, and it lies in parallel with the melt. It therefore seems careful to remove its share from the 80 $\Omega$ before finding the thickness.

The first step is the temperature in the solid. In unit time, a mass $D_\ell v$ solidifies per unit area and releases heat $D_\ell\Lambda v$. The melt is isothermal and carries no heat away, so all of this flows into the solid. If heat storage in the solid is neglected, the gradient $g$ is uniform:
\begin{equation}
\kappa g=D_\ell\Lambda v,
\qquad
g=\frac{2570\times1.8\times10^6\times3}{25}\ \text{K/m}
=0.555\ \text{K/nm}.
\label{eq:gradient}
\end{equation}
At depth $z$ below the interface, $T(z)=T_m-gz$. A solid of thickness $h$ then conducts as well as a liquid layer of thickness
\begin{equation}
s(h)=r\int_0^h
\exp\left[-\frac{E_a}{k}\left(\frac1{T(z)}-\frac1{T_m}\right)\right]dz ,
\label{eq:s}
\end{equation}
where $k$ is Boltzmann's constant. Mass conservation at fixed stripe area says that a liquid thickness $d$ came from a solid thickness $dD_\ell/D_s$. The solid that remains has thickness
\begin{equation}
h(d)=H-\frac{D_\ell}{D_s}\,d .
\label{eq:h}
\end{equation}
The tempting solution now sets the combined conductance of liquid and solid equal to that of an 80 $\Omega$ stripe:
\begin{equation}
d+s\bigl(h(d)\bigr)=\frac{\rho L}{W\,(80\ \Omega)} .
\label{eq:wrong}
\end{equation}
With the integral done by numerical quadrature and the equation solved by a root finder, this gives $d=85$ nm.

\section{Where it fails}

Equations \eqref{eq:gradient}--\eqref{eq:h} are sound within the model and will be used again. The fault is in \eqref{eq:wrong}. Its left side counts two conductors, while the 80 $\Omega$ on its right side belongs to one of them. The solid's current was excluded when the melt branch was defined, and \eqref{eq:wrong} removes it a second time.

Equation \eqref{eq:wrong} answers a different question: how thick is the melt if the \emph{electrodes} see 80 $\Omega$? For that question 85 nm is the model's answer, at the same speed. A resistance in this problem has no meaning until one says which current it refers to.

\section{The right solution}

\subsection{Why the branches add}

Let $x$ run along the stripe, $y$ across it and $z$ into the film. The potential $\phi$ obeys current conservation,
\begin{equation}
\nabla\cdot(\sigma\nabla\phi)=0 .
\end{equation}
For flat layers the conductivity $\sigma$ depends on depth but not on $x$. Try
\begin{equation}
\phi=U\left(1-\frac{x}{L}\right),
\end{equation}
with $U$ the voltage between the electrodes. The current density is $\sigma U/L$ along $x$ and has no other component. Since $\sigma$ does not vary with $x$, its divergence is zero. No current crosses the sides, the top or the substrate, and both end faces are equipotentials. All conditions are met, so this is the solution. The total current is
\begin{equation}
I=\frac{U}{L}\int\sigma\,dy\,dz .
\end{equation}
Dividing by $U$, and splitting the depth integral at the interface, gives the conductance
\begin{equation}
G=\frac{W}{L}\left[\frac d\rho+\int_0^h\sigma_s\,dz\right]
=\frac{W}{\rho L}\,\bigl[d+s(h)\bigr],
\label{eq:G}
\end{equation}
where $\sigma_s$ is the solid's conductivity and $s=\rho\int_0^h\sigma_s\,dz$, as in \eqref{eq:s}.

\subsection{(a) Thickness}

The melt branch is the first term of \eqref{eq:G} alone:
\begin{equation}
\frac1{R_m}=\frac{Wd}{\rho L}
\quad\Longrightarrow\quad
d=\frac{\rho}{R_m}\frac LW .
\label{eq:d}
\end{equation}
With $L/W=10$,
\begin{equation}
d=\frac{8\times10^{-7}\times10}{80}\ \text{m}=100\ \text{nm}
=1000\ \text{\AA}.
\end{equation}
The length and width enter through their ratio alone. The tempting answer is 15\% below this value.

This is the thickness of liquid. By \eqref{eq:h} it came from $100\times2570/2300=112$ nm of solid, because silicon contracts on melting, and 388 nm of solid remain.

\subsection{(b) Rate of change}

Write $C=\rho L/W=8000$ $\Omega\,$nm, so that $d=C/R_m$. Differentiation gives
\begin{equation}
v=-\frac{dd}{dt}=\frac{C}{R_m^2}\frac{dR_m}{dt}
\quad\Longrightarrow\quad
\frac{dR_m}{dt}=\frac{vR_m^2}{C}.
\label{eq:v}
\end{equation}
The two minus signs cancel: a thinning melt has a rising resistance. Since 3 m/s is 3 nm/ns,
\begin{equation}
\frac{dR_m}{dt}=\frac{3\times80^2}{8000}\ \Omega/\text{ns}
=2.4\ \Omega/\text{ns}.
\end{equation}
At constant speed the slope grows as $R_m^2$, so the resistance trace steepens as the melt disappears even though the interface does not accelerate. The conductance of the melt branch falls linearly in time, which makes it the better quantity to plot.

\subsection{(c) Resistance at the electrodes}

Here the solid does count. Quadrature of \eqref{eq:s} with $h=388$ nm gives $s=14.8$ nm. An estimate shows where this comes from. The bracket in the exponent is
\begin{equation}
\frac1T-\frac1{T_m}=\frac{T_m-T}{TT_m}=\frac{gz}{TT_m}
\approx\frac{gz}{T_m^2},
\end{equation}
so the conductivity decays roughly exponentially over a length $\lambda$:
\begin{equation}
\lambda=\frac{kT_m^2}{E_ag}=735\ \text{nm},
\qquad
s\approx r\lambda\left(1-e^{-h/\lambda}\right)=15.1\ \text{nm}.
\end{equation}
The estimate is slightly high because replacing $T$ by the larger $T_m$ weakens the decay. The solid is thinner than $\lambda$, so all of it contributes. From \eqref{eq:G},
\begin{equation}
R_t=\frac1G=\frac{C}{d+s}=\frac{8000}{100+14.8}\ \Omega=69.7\ \Omega .
\end{equation}

This exposes the opposite mistake. Someone who puts the electrode reading of 69.7 $\Omega$ into \eqref{eq:d} obtains $d+s=115$ nm, which is 15\% too thick. The solid must be subtracted once from an electrode reading, and not at all from a melt-branch resistance.

\section{Limits of the thickness formula}

\paragraph{Thin melts.} As $d$ falls, $h$ grows and, at fixed speed, so does $s$. The two branches carry equal currents when $d=s(h(d))$, which \eqref{eq:s} and \eqref{eq:h} put at about 17 nm. Once the melt is thinner than that, the solid carries more than half of the current. The electrode resistance then tends to that of the hot solid, while $R_m$ tends to infinity. The last stage of solidification is therefore where an uncorrected trace is least reliable.

\paragraph{Speed from an uncorrected trace.} The apparent thickness $d+s$ shrinks more slowly than $d$. At constant $v$ the gradient $g$ is constant, and the solid grows at the rate $dh/dt=vD_\ell/D_s$. The added solid sits at the cold end, where the integrand of \eqref{eq:s} is at most $r$. Hence
\begin{equation}
0\le\frac{ds}{dt}\le r\,\frac{D_\ell}{D_s}\,v=0.056\,v .
\end{equation}
The apparent speed is low by at most 6\%, even where the apparent thickness is wrong by 15\%.

\paragraph{Uneven melts.} If $d$ varies across the width but not along the length, $\sigma$ is still independent of $x$. The linear potential remains the solution, and \eqref{eq:d} returns the arithmetic mean of $d$. If instead $d$ varies along the length, over distances much greater than $d$ itself, successive slices are in series:
\begin{equation}
R_m=\int_0^L\frac{\rho\,dx}{W\,d(x)}
\quad\Longrightarrow\quad
\frac1{d_{\rm inferred}}=\frac1L\int_0^L\frac{dx}{d(x)} ,
\end{equation}
which is the harmonic mean. For equal areas at 80 and 120 nm, the first arrangement gives 100 nm and the second gives 96 nm. One resistance cannot tell these cases apart.

\section{Smaller corrections}

The estimates in this section take the solid as insulating, so that the stripe has the resistance $R=R_m=80$ $\Omega$.

\paragraph{Signal.} Let the stripe be in series with a load $R_L=50$ $\Omega$ and a bias $V_0=5$ V. The voltage across the load is
\begin{equation}
V=\frac{V_0R_L}{R_L+R}=\frac{5\times50}{130}\ \text{V}=1.92\ \text{V}.
\end{equation}
Solving for $R$ gives $R=R_L(V_0-V)/V$, so $d\propto V/(V_0-V)$ and
\begin{equation}
\frac{d\ln d}{d\ln V}=1+\frac V{V_0-V}=\frac{V_0}{V_0-V}=1.6 .
\end{equation}
A 1\% error in the signal makes a 1.6\% error in the thickness.

\paragraph{Contacts and resistivity.} If 2 $\Omega$ of the 80 $\Omega$ belonged to contacts in series, the melt would have 78 $\Omega$ and a thickness of 102.6 nm. A 5\% error in $\rho$ shifts $d$ by 5 nm, since $d\propto\rho$.

\paragraph{Inductance.} With a loop inductance $M$, the circuit obeys $V_0=(R_L+R)I+M\,dI/dt$. The static formula then reports
\begin{equation}
R_{\rm app}=\frac{V_0}I-R_L=R+\frac MI\frac{dI}{dt}
\approx R-\frac{M}{R_L+R}\frac{dR}{dt}.
\end{equation}
The last step uses $I\approx V_0/(R_L+R)$, which is valid when $R$ changes little in the time $M/(R_L+R)$. Since $d=C/R$, a small resistance error $\delta R$ gives $\delta d=-C\,\delta R/R^2$. With \eqref{eq:v} this becomes
\begin{equation}
\delta d=\frac{C}{R^2}\frac{dR}{dt}\frac{M}{R_L+R}=\frac{vM}{R_L+R}.
\end{equation}
This is the amount by which the liquid thins during the circuit's delay. For $M=10$ nH it is 0.23 nm, and the inferred melt is too thick by that amount.

\paragraph{Surface scattering.} Electrons that leave a rough surface have lost their drift and regain it over a mean free path $l$. Treat the liquid as a free-electron metal with four electrons per atom. In atomic units the Drude resistivity is $\rho=1/(n\tau)$, with $n$ the electron density and $\tau$ the relaxation time. The Fermi speed equals the Fermi wave number $k_F$, so
\begin{equation}
k_F=(3\pi^2n)^{1/3},\qquad l=k_F\tau=\frac{k_F}{n\rho}.
\end{equation}
Here $n=0.0327$, $\rho=3.68$ and $k_F=0.989$, which give $l=0.44$ nm.

Let $u$ be the cosine of the angle between an electron's velocity and the surface normal. At distance $z$ from the surface it left, the electron still lacks a fraction $e^{-z/(lu)}$ of its drift. Its weight in the current along the film is proportional to $1-u^2$. For $d\gg l$ the depth integral can run to infinity, where it equals $lu$. The fraction of current lost is
\begin{equation}
\frac{\int_0^1(1-u^2)(lu/d)\,du}{\int_0^1(1-u^2)\,du}
=\frac{l}{d}\,\frac{1/4}{2/3}=\frac{3l}{8d}.
\end{equation}
If both surfaces of the melt scatter diffusely, electrons moving up and down lose equal fractions, each from its own surface. The inferred thickness is then low by $3l/8=0.16$ nm. If only one surface does so, the offset is half as large.

\paragraph{Magnetic crowding.} For a 1 ns rise time, take the frequency $f=0.35/(1\ \text{ns})$ and $\omega=2\pi f$. The skin depth $\delta=\sqrt{2\rho/(\mu_0\omega)}$ is 24 $\mu$m, far more than the melt thickness but less than the stripe width. The width needs its own estimate. A current density $J$ in a layer of thickness $d$ makes a magnetic field of order $\mu_0Jd$. The electric field it induces across the width is of order $\omega\mu_0JdW$. Compared with the driving field $\rho J$, this is $\omega\mu_0dW/\rho=2dW/\delta^2\approx0.02$, so the current remains nearly uniform.

\paragraph{Joule heating.} The current is $5/130$ A $=38$ mA and the power in the melt is $I^2R=0.12$ W. At 3 m/s the melt lasts another 33 ns. With a rough heat capacity of 1000 J/(kg\,K), and with current and thickness held at their present values, the melt would warm by 0.6 K if no heat escaped.

\section{Relation to real stripes}

The material values used here are rough, and the circuit values are round choices. When an electrode reading is put straight into \eqref{eq:d}, the largest error estimated here comes from treating the solid as an insulator, which real hot silicon is not. For the remaining 388 nm the model puts the effect at 15 nm. If the substrate drew heat so slowly that the whole solid stayed near $T_m$, the effect would rise towards $rh=19$ nm, but the melt would then thin much more slowly than 3 m/s. That rate of thinning requires a heat flux of about $1.4\times10^{10}$ W/m$^2$, which a poor heat conductor such as silica cannot accept for long. A colder solid would reduce the effect. A real front moving at about this speed is also undercooled, typically by some tens of kelvin, whereas the model holds it at $T_m$. With the same gradient, an undercooling of 20 to 45 K lowers the solid's share by about 1 to 2 nm. Errors in the inputs add to this: each 1\% shifts the apparent thickness of 115 nm by about 1.1 nm if it is in the liquid resistivity, and by about 2 nm if it is in the load signal, for the load and bias used above. With the loop inductance assumed above and diffuse surfaces, inductance and surface scattering each shift the result by about 0.2 nm, in opposite directions, which is small beside the solid's share.
